# Why a glass keeps the density fluctuations of its fictive temperature: a program that tests the result

```python
# Result under test: small-wavevector structure factor of a glass,
#   S(0) = n kB [ Tf (1/K_liq - 1/M_f) + T / M ]
# n: number density; Tf: fictive temperature; T: present temperature;
# K_liq: isothermal bulk modulus of the equilibrium liquid at Tf;
# M_f, M: longitudinal moduli K + 4G/3 of the glass at Tf and at T.
# In one dimension 1/K and 1/M become the liquid and the frozen-structure
# compressibilities; in the two-dimensional lattice M is K + G.
# The chain and lattice models use kB = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# ---------- chain of bonds, each short or long, with harmonic vibration ----
rest = np.array([1.0, 1.3])          # rest lengths, short and long
spring = np.array([400.0, 300.0])    # spring constants
offset = np.array([0.0, 3.0])        # energies of the two bond states
pressure0 = 0.5
grid = np.linspace(0.2, 2.2, 2001)


def wells(temp, pressure):
    """Weights and mean lengths of the two bond states, by quadrature."""
    energy = (offset[:, None] + pressure * grid
              + 0.5 * spring[:, None] * (grid - rest[:, None])**2)
    boltz = np.exp(-energy / temp)
    weight = boltz.sum(axis=1)
    return weight, (boltz * grid).sum(axis=1) / weight


def long_fraction(temp, pressure=pressure0):
    weight = wells(temp, pressure)[0]
    return weight[1] / weight.sum()


def mean_length(temp, pressure, frozen_fraction=None):
    fraction = frozen_fraction
    if fraction is None:
        fraction = long_fraction(temp, pressure)
    means = wells(temp, pressure)[1]
    return (1 - fraction) * means[0] + fraction * means[1]


def compressibility(temp, frozen_fraction=None):
    step = 1e-3
    up = mean_length(temp, pressure0 + step, frozen_fraction)
    down = mean_length(temp, pressure0 - step, frozen_fraction)
    return -(up - down) / (2 * step) / mean_length(
        temp, pressure0, frozen_fraction)


def sampled_structure_factor(fraction, temp):
    """S(q) summed over explicit atoms on rings, eight smallest q."""
    atoms, rings, batches, modes = 1024, 1000, 4, 8
    total = 0.0
    for _ in range(batches):
        state = (rng.random((rings, atoms)) < fraction).astype(int)
        centre = (rest - pressure0 / spring)[state]
        width = np.sqrt(temp / spring)[state]
        position = np.cumsum(
            centre + width * rng.standard_normal((rings, atoms)), axis=1)
        phase = np.exp(2j * np.pi * position / position[:, -1:])
        wave = phase.copy()
        for _ in range(modes):
            total += np.mean(np.abs(wave.sum(axis=1))**2) / atoms
            wave *= phase
    return total / (batches * modes)


# Statistical error of the sampled values is about 0.6 %; tolerance 3 %.
liquid_temp = 1.0
liquid_sampled = sampled_structure_factor(long_fraction(liquid_temp),
                                          liquid_temp)
liquid_formula = (liquid_temp * compressibility(liquid_temp)
                  / mean_length(liquid_temp, pressure0))
assert abs(liquid_sampled / liquid_formula - 1) < 0.03

print("CHAIN MODEL (reduced units, kB = 1)")
print(f"bond rest lengths: {rest[0]:.1f}, {rest[1]:.1f}")
print(f"spring constants: {spring[0]:.0f}, {spring[1]:.0f}")
print(f"energy of long bond: {offset[1]:.1f}; pressure: {pressure0:.1f}")
print(f"liquid at T = {liquid_temp:.1f}: S sampled {liquid_sampled:.5f},"
      f" n T kappa {liquid_formula:.5f}")

barrier, attempt_time = 20.0, 1e-8
start_temp, glass_temp = 2.0, 0.2
print(f"barrier {barrier:.0f}, attempt time {attempt_time:.0e},"
      f" cooled from T = {start_temp:.1f} to {glass_temp:.1f}")


def relaxation_time(temp):
    return attempt_time * np.exp(barrier / temp)


chain_results = []
for rate in (1e-1, 1e-4):
    solution = solve_ivp(
        lambda temp, p: (p - long_fraction(temp))
        / (rate * relaxation_time(temp)),
        (start_temp, glass_temp), [long_fraction(start_temp)],
        method="Radau", rtol=1e-7, atol=1e-10)
    assert solution.success
    fraction = solution.y[0, -1]
    fictive = brentq(lambda temp: long_fraction(temp) - fraction, 0.3, 2.0)
    freezing_number = rate * relaxation_time(fictive) * barrier / fictive**2
    frozen = (fictive * (compressibility(fictive)
                         - compressibility(fictive, fraction))
              / mean_length(fictive, pressure0))
    vibration = (glass_temp * compressibility(glass_temp, fraction)
                 / mean_length(glass_temp, pressure0, fraction))
    sampled = sampled_structure_factor(fraction, glass_temp)
    assert abs(sampled / (frozen + vibration) - 1) < 0.03
    assert sampled > 2 * vibration
    assert 0.2 < freezing_number < 5
    chain_results.append((fictive, sampled, vibration))
    print(f"cooling rate {rate:.0e}: Tf = {fictive:.3f},"
          f" long-bond fraction {fraction:.4f}")
    print(f"  rate*tau*E/Tf^2 = {freezing_number:.2f}")
    print(f"  S sampled {sampled:.5f}, formula {frozen + vibration:.5f}")
    print(f"  n T kappa of the glass {vibration:.5f}")
fast, slow = chain_results
assert slow[0] < fast[0] and slow[1] < 0.8 * fast[1]
assert abs(slow[2] / fast[2] - 1) < 0.1
print(f"fast/slow ratio: sampled S {fast[1] / slow[1]:.2f},"
      f" n T kappa {fast[2] / slow[2]:.3f}")

# ---------- which modulus governs a density wave in a solid ----------------
angles = np.array([0.0, np.pi / 3, 2 * np.pi / 3])
bonds = np.column_stack([np.cos(angles), np.sin(angles)])
cell_area = np.sqrt(3) / 2


def energy_density(deformation):
    lengths = np.linalg.norm(bonds @ deformation.T, axis=1)
    return 0.5 * np.sum((lengths - 1)**2) / cell_area


def curvature(direction, step=1e-4):
    identity = np.eye(2)
    return (energy_density(identity + step * direction)
            + energy_density(identity - step * direction)) / step**2


lattice_longitudinal = curvature(np.diag([1.0, 0.0]))
lattice_bulk = curvature(np.eye(2)) / 4
for direction in (0.0, 0.3, 0.9):
    wavevector = 1e-2 * np.array([np.cos(direction), np.sin(direction)])
    dynamical = sum(2 * (1 - np.cos(wavevector @ b)) * np.outer(b, b)
                    for b in bonds)
    lattice_s = wavevector @ np.linalg.solve(dynamical, wavevector)
    # finite wavevector and finite strain leave errors below 1e-4
    assert abs(lattice_s * cell_area * lattice_longitudinal - 1) < 1e-4
    assert abs(lattice_s * cell_area * lattice_bulk - 1) > 0.2
print("TRIANGULAR SPRING LATTICE (reduced units)")
print(f"S/T from dynamical matrix {lattice_s:.4f}")
print(f"n/M {1 / (cell_area * lattice_longitudinal):.4f},"
      f" n/K {1 / (cell_area * lattice_bulk):.4f}")

# ---------- silica glass, rough typical inputs -----------------------------
fictive_temp, room_temp = 1450.0, 300.0      # K
bulk_liquid = 15.0                           # GPa, liquid at Tf
bulk_hot, shear_hot = 42.0, 34.0             # GPa, glass at Tf
bulk_cold, shear_cold = 37.0, 31.0           # GPa, glass at room temperature
mass_density = 2200.0                        # kg/m3
molar_mass = 60.08e-3                        # kg/mol
expansion = 1.5e-6                           # 1/K, volume expansion
specific_heat = 740.0                        # J/(kg K)
number_density = mass_density * const.N_A / molar_mass
long_hot = bulk_hot + 4 * shear_hot / 3
long_cold = bulk_cold + 4 * shear_cold / 3
scale = number_density * const.k / 1e9       # GPa/K

frozen = scale * fictive_temp * (1 / bulk_liquid - 1 / long_hot)
vibration = scale * room_temp / long_cold
total = frozen + vibration
liquid_value = scale * fictive_temp / bulk_liquid
naive_glass = scale * room_temp / bulk_cold
naive_liquid = scale * room_temp / bulk_liquid
needed_temp = total * bulk_cold / scale
lower_fictive = 1300.0
annealed = (scale * lower_fictive * (1 / bulk_liquid - 1 / long_hot)
            + vibration)

# Explicit internal strains: e total, v volumetric, d shear, all along q.
g_hot, g_cold = 4 * shear_hot / 3, 4 * shear_cold / 3
structure_stiffness = 1 / (1 / bulk_liquid - 1 / bulk_hot)
stiffness = np.array([[bulk_hot + g_hot, -bulk_hot, -g_hot],
                      [-bulk_hot, bulk_hot + structure_stiffness, 0.0],
                      [-g_hot, 0.0, g_hot]])
covariance = np.linalg.inv(stiffness)
structure_cov = covariance[1:, 1:]
follow_hot = np.array([bulk_hot, g_hot]) / long_hot
follow_cold = np.array([bulk_cold, g_cold]) / long_cold
frozen_model = scale * fictive_temp * (
    follow_hot @ structure_cov @ follow_hot)
frozen_drift = scale * fictive_temp * (
    follow_cold @ structure_cov @ follow_cold)
assert abs(covariance[0, 0] * bulk_liquid - 1) < 1e-9
assert abs(frozen_model / frozen - 1) < 1e-9
frozen_with_bulk = scale * fictive_temp * (1 / bulk_liquid - 1 / bulk_hot)
assert abs(frozen_model / frozen_with_bulk - 1) > 0.1

# Sizes of neglected effects
wavenumber = 0.1                             # 1/nm
sound_speed = np.sqrt(long_cold * 1e9 / mass_density)
quantum = (const.hbar * sound_speed * wavenumber * 1e9
           / (const.k * room_temp))
quantum_shift = (quantum / 2) / np.tanh(quantum / 2) - 1
adiabatic_shift = (room_temp * expansion**2 * (bulk_cold * 1e9)**2
                   / (mass_density * specific_heat) / (long_cold * 1e9))
contraction = expansion * (fictive_temp - room_temp)
sensitivity = 10.0                           # assumed d ln(alpha)/d ln(n)
uneven_shift = 2 * sensitivity * contraction
drift_shift = frozen_drift / frozen - 1
for size in (quantum_shift, adiabatic_shift, contraction, uneven_shift,
             abs(drift_shift)):
    assert size < 0.1

print("SILICA GLASS (rough typical inputs)")
print(f"Tf = {fictive_temp:.0f} K, T = {room_temp:.0f} K,"
      f" K_liq = {bulk_liquid:.0f} GPa")
print(f"glass at Tf: K = {bulk_hot:.0f}, G = {shear_hot:.0f},"
      f" M = {long_hot:.1f} GPa")
print(f"glass at T: K = {bulk_cold:.0f}, G = {shear_cold:.0f},"
      f" M = {long_cold:.1f} GPa")
print(f"mass density {mass_density:.0f} kg/m3,"
      f" {number_density * 1e-27:.2f} SiO2 units per nm3")
print(f"S(0) of liquid at Tf: {liquid_value:.4f}")
print(f"frozen part (also limit T -> 0): {frozen:.4f}")
print(f"vibrational part at T: {vibration:.5f}")
print(f"S(0) of glass at T: {total:.4f}")
print(f"frozen/vibrational ratio: {frozen / vibration:.1f}")
print(f"mistaken n kB T/K, glass K: {naive_glass:.5f},"
      f" too small by factor {total / naive_glass:.1f}")
print(f"mistaken n kB T/K, liquid K: {naive_liquid:.5f},"
      f" too small by factor {total / naive_liquid:.1f}")
print(f"temperature the glass-K formula would need: {needed_temp:.0f} K")
print(f"S(0) with Tf = {lower_fictive:.0f} K, same moduli: {annealed:.4f}")
print(f"frozen part if K replaced M: {frozen_with_bulk:.4f}")
print("NEGLECTED EFFECTS (relative size)")
print(f"quantum vibration, q = {wavenumber:.1f} 1/nm:"
      f" {quantum_shift:.1e} of vibrational part")
print(f"volume expansion {expansion:.1e} 1/K,"
      f" specific heat {specific_heat:.0f} J/(kg K)")
print(f"adiabatic minus isothermal M: {adiabatic_shift:.1e}")
print(f"thermal contraction from Tf to T: {100 * contraction:.2f} %")
print(f"drift of K/G on cooling, if structural strains freeze: {100 * drift_shift:+.2f} % of frozen part")
print(f"uneven contraction, assumed sensitivity {sensitivity:.0f}:"
      f" {100 * uneven_shift:.1f} % of frozen part if regions contract freely")
print("finished without a failed check")
```

Output:

```
CHAIN MODEL (reduced units, kB = 1)
bond rest lengths: 1.0, 1.3
spring constants: 400, 300
energy of long bond: 3.0; pressure: 0.5
liquid at T = 1.0: S sampled 0.00642, n T kappa 0.00641
barrier 20, attempt time 1e-08, cooled from T = 2.0 to 0.2
cooling rate 1e-01: Tf = 1.094, long-bond fraction 0.0608
  rate*tau*E/Tf^2 = 1.47
  S sampled 0.00546, formula 0.00545
  n T kappa of the glass 0.00049
cooling rate 1e-04: Tf = 0.812, long-bond fraction 0.0234
  rate*tau*E/Tf^2 = 1.49
  S sampled 0.00254, formula 0.00252
  n T kappa of the glass 0.00050
fast/slow ratio: sampled S 2.15, n T kappa 0.990
TRIANGULAR SPRING LATTICE (reduced units)
S/T from dynamical matrix 0.8889
n/M 0.8889, n/K 1.3333
SILICA GLASS (rough typical inputs)
Tf = 1450 K, T = 300 K, K_liq = 15 GPa
glass at Tf: K = 42, G = 34, M = 87.3 GPa
glass at T: K = 37, G = 31, M = 78.3 GPa
mass density 2200 kg/m3, 22.05 SiO2 units per nm3
S(0) of liquid at Tf: 0.0294
frozen part (also limit T -> 0): 0.0244
vibrational part at T: 0.00117
S(0) of glass at T: 0.0255
frozen/vibrational ratio: 20.9
mistaken n kB T/K, glass K: 0.00247, too small by factor 10.3
mistaken n kB T/K, liquid K: 0.00609, too small by factor 4.2
temperature the glass-K formula would need: 3104 K
S(0) with Tf = 1300 K, same moduli: 0.0230
frozen part if K replaced M: 0.0189
NEGLECTED EFFECTS (relative size)
quantum vibration, q = 0.1 1/nm: 1.9e-05 of vibrational part
volume expansion 1.5e-06 1/K, specific heat 740 J/(kg K)
adiabatic minus isothermal M: 7.2e-06
thermal contraction from Tf to T: 0.17 %
drift of K/G on cooling, if structural strains freeze: +0.75 % of frozen part
uneven contraction, assumed sensitivity 10: 3.5 % of frozen part if regions contract freely
finished without a failed check
```
